# Retained dose and depth profile under uniform sputtering during Gaussian implantation: a numerical check

```python
"""Sputter-limited implantation: result under test.
C(z) = N/(2Y) * { erf[(z+L-Rp)/(sqrt2 s)] - erf[(z-Rp)/(sqrt2 s)] },  L = Y F / N
z: depth below the present surface, F: fluence, L: recession, N: atomic density,
Y: atoms sputtered per ion, Rp and s: mean and standard deviation of ion range.
The retained dose saturates. Internal unit of length: nm.
An independent cell-by-cell bookkeeping removes material and deposits ions in pulses.
Corrections for swelling, mixing and other neglected effects are sized as well.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erf, ndtr

# Rough typical inputs: arsenic plasma doping of silicon near 5 keV
density = 50.0          # atoms / nm^3
sputter_yield = 1.5     # atoms / ion
mean_range = 8.0        # nm
straggle = 3.0          # nm
ion_energy = 5000.0     # eV
flux = 1.0              # ions / nm^2 / s
PER_CM2 = 1e14          # 1 nm^-2 in cm^-2
PER_CM3 = 1e21          # 1 nm^-3 in cm^-3
inside = ndtr(mean_range / straggle)
plateau = density / sputter_yield


def gaussian(z):
    x = (z - mean_range) / straggle
    return np.exp(-x**2 / 2) / (straggle * np.sqrt(2 * np.pi))


def profile(z, recession):
    width = np.sqrt(2) * straggle
    return plateau / 2 * (erf((z + recession - mean_range) / width)
                          - erf((z - mean_range) / width))


def mean_excess(a):
    """Mean of max(range - a, 0)."""
    x = (mean_range - a) / straggle
    return ((mean_range - a) * ndtr(x)
            + straggle * np.exp(-x**2 / 2) / np.sqrt(2 * np.pi))


def retained_dose(recession):
    return plateau * (mean_excess(0.0) - mean_excess(recession))


def bookkeeping(fluence, steps, swelling):
    """Follow material cells through alternating removal and deposition."""
    widths = np.full(1600, 0.05)
    dopant = np.zeros(1600)
    pulse = fluence / steps
    removal = sputter_yield * pulse / density
    sputtered = 0.0
    for _ in range(steps):
        bottoms = np.cumsum(widths)
        first = np.searchsorted(bottoms, removal, side="right")
        sputtered += dopant[:first].sum()
        kept = (bottoms[first] - removal) / widths[first]
        widths, dopant = widths[first:], dopant[first:]
        sputtered += dopant[0] * (1 - kept)
        widths[0] *= kept
        dopant[0] *= kept
        edges = np.concatenate(([0.0], np.cumsum(widths)))
        added = pulse * np.diff(ndtr((edges - mean_range) / straggle))
        dopant += added
        if swelling:
            widths += added / density
    centres = np.cumsum(widths) - widths / 2
    # the cut first cell may be extremely thin, so it is not used as a sample
    return centres[1:], (dopant / widths)[1:], dopant.sum(), sputtered


# Simple model against the bookkeeping
fluences = (10.0, 100.0, 300.0, 1000.0)
worst = 0.0
for fluence in fluences:
    recession = sputter_yield * fluence / density
    steps = max(200, int(4 * fluence))
    z, conc, retained, sputtered = bookkeeping(fluence, steps, False)
    formula = profile(z, recession)
    error = np.max(np.abs(conc - formula)) / formula.max()
    worst = max(worst, error)
    assert error < 2e-3       # finite pulse size
    assert abs(retained / retained_dose(recession) - 1) < 2e-3
    lost = quad(lambda depth: profile(0.0, depth), 0, recession)[0]
    assert abs(sputtered - lost) < 2e-3 * fluence
    if recession < 2 * mean_range:
        top = np.argmax(conc)
        assert abs(z[top] - (mean_range - recession / 2)) < 0.1
        height = plateau * erf(recession / (2 * np.sqrt(2) * straggle))
        assert abs(conc[top] / height - 1) < 2e-3
    else:
        assert np.all(np.diff(conc) < 1e-6)

# Low-fluence limit, including the size of its leading error
short = 0.3
low_fluence = short * density / sputter_yield
centre = mean_range - short / 2
simple_peak = low_fluence * gaussian(mean_range)
low_error = 1 - profile(centre, short) / simple_peak
assert abs(low_error / (short**2 / (24 * straggle**2)) - 1) < 0.01

# Saturation and the approach to it
saturated = plateau * mean_excess(0.0)
direct = quad(lambda depth: profile(depth, 100.0), 0, 60)[0]
assert abs(direct / saturated - 1) < 1e-7
recession99 = brentq(lambda a: mean_excess(a) - 0.01 * mean_excess(0.0), 0, 40)
fluence99 = recession99 * density / sputter_yield

# Swelling at constant total atomic density
grid = np.linspace(0, 120, 24001)
stopped = ndtr((grid - mean_range) / straggle) - ndtr(-mean_range / straggle)
travel = cumulative_trapezoid(density / (sputter_yield - stopped), grid, initial=0)


def swollen_profile(fluence):
    start = np.interp(travel + fluence, travel, grid)
    start_stopped = np.interp(start, grid, stopped)
    return density * (start_stopped - stopped) / (sputter_yield - stopped)


def swollen_dose(fluence):
    return np.trapezoid(swollen_profile(fluence), grid) if hasattr(
        np, "trapezoid") else np.trapz(swollen_profile(fluence), grid)


swollen_limit = density * (inside - stopped) / (sputter_yield - stopped)
swollen_saturated = cumulative_trapezoid(swollen_limit, grid)[-1]
worst_swollen = 0.0
for fluence in (300.0, 1000.0, 4000.0):
    z, conc, retained, _ = bookkeeping(fluence, int(2 * fluence), True)
    expected = swollen_limit if fluence == 4000.0 else swollen_profile(fluence)
    error = np.max(np.abs(conc - np.interp(z, grid, expected))) / plateau
    worst_swollen = max(worst_swollen, error)
    assert error < 5e-3       # finite pulse size
    dose = swollen_saturated if fluence == 4000.0 else swollen_dose(fluence)
    assert abs(retained / dose - 1) < 5e-3
swollen99 = brentq(lambda f: swollen_dose(f) - 0.99 * swollen_saturated, 100, 4000)

# Collisional mixing: rough displacement estimate, uniform coefficient
displacement_energy = 15.0    # eV
relocation = 1.0              # nm, root mean square
damage_depth = mean_range + 2 * straggle
displacements = 0.4 * ion_energy / (displacement_energy * damage_depth)
mixing = displacements * relocation**2 / (6 * density)    # D / flux, nm^4
speed = sputter_yield / density                         # v / flux, nm^3
mixing_length = mixing / speed
mixed_saturated = saturated + mixing_length * plateau * inside
count, step = 3000, 0.02
edges = np.arange(count + 1) * step
source = np.diff(ndtr((edges - mean_range) / straggle))
above = speed / 2 + mixing / step
below = speed / 2 - mixing / step
matrix = np.zeros((3, count))
matrix[0, 1:] = above
matrix[1] = below - above
matrix[1, 0] = below - speed
matrix[1, -1] = -above
matrix[2, :-1] = -below
mixed = solve_banded((1, 1), matrix, -source)
assert abs(mixed.sum() * step / mixed_saturated - 1) < 1e-3
assert abs(mixed[0] / (plateau * inside) - 1) < 1e-3

# Half of the ions have half the range and half the straggle, at the same yield
def mixed_energy_tail(z):
    full = ndtr((mean_range - z) / straggle)
    half = ndtr((mean_range / 2 - z) / (straggle / 2))
    return (full + half) / 2


spread_saturated = plateau * quad(mixed_energy_tail, 0, 60)[0]
assert abs(spread_saturated / (0.75 * saturated) - 1) < 1e-6

# Dopant twice as easily sputtered as host, at unchanged total yield
preference = 2.0
preferred = brentq(lambda x: sputter_yield * preference * x
                   / (1 - x + preference * x) - inside, 0, 1)

# Beam heating without contact cooling; two faces, each with emissivity 0.5
power = flux * 1e18 * ion_energy * const.e                # W / m^2
temperature = (300.0**4 + power / const.Stefan_Boltzmann)**0.25
thermal = const.k * temperature / const.e                 # eV
diffusivity = 10.0 * np.exp(-4.0 / thermal)              # cm^2/s, rough inputs
duration = fluences[-1] / flux
diffusion_length = np.sqrt(2 * diffusivity * duration) * 1e7
active_limit = 3e20                                     # cm^-3, rough
current = flux * PER_CM2 * const.e * 1e6

print("INPUTS (rough, As into Si)")
print(f"ion energy: {ion_energy/1000:.1f} keV")
print(f"mean range, straggle: {mean_range:.1f}, {straggle:.1f} nm")
print(f"sputter yield: {sputter_yield:.2f} atoms/ion")
print(f"atomic density: {density*PER_CM3:.2e} cm^-3")
print(f"ion flux: {flux*PER_CM2:.2e} cm^-2 s^-1")
print(f"ion current density: {current:.2f} uA/cm2")
print(f"recession speed: {speed*flux:.4f} nm/s")
print(f"fraction stopped inside: {inside:.5f}")
print("SIMPLE MODEL")
for fluence in fluences:
    recession = sputter_yield * fluence / density
    peak_depth = max(0.0, mean_range - recession / 2)
    peak = profile(peak_depth, recession)
    surface = profile(0.0, recession)
    dose = retained_dose(recession)
    print(f"fluence {fluence*PER_CM2:.1e} cm^-2: recession {recession:.2f} nm")
    print(f"  peak {peak*PER_CM3:.3e} cm^-3 at {peak_depth:.2f} nm")
    print(f"  surface concentration {surface*PER_CM3:.3e} cm^-3")
    print(f"  retained {dose*PER_CM2:.3e} cm^-2, fraction {dose/fluence:.4f}")
    print(f"  retained with swelling {swollen_dose(fluence)*PER_CM2:.3e} cm^-2")
print(f"saturated surface: {plateau*inside*PER_CM3:.3e} cm^-3")
print(f"saturated surface atomic fraction: {inside/sputter_yield:.4f}")
print(f"saturated dose: {saturated*PER_CM2:.3e} cm^-2")
print(f"99% saturation: recession {recession99:.2f} nm")
print(f"99% saturation: fluence {fluence99*PER_CM2:.3e} cm^-2")
unsputtered = fluences[-1] * inside
unsputtered_peak = fluences[-1] * gaussian(mean_range)
print(f"no sputtering, last fluence: dose {unsputtered*PER_CM2:.3e} cm^-2")
print(f"no sputtering, last fluence: peak {unsputtered_peak*PER_CM3:.3e} cm^-3")
print("NEGLECTED EFFECTS, EACH TAKEN ALONE")
print(f"swelling: saturated dose {swollen_saturated*PER_CM2:.3e} cm^-2")
print(f"swelling: dose ratio to simple model {swollen_saturated/saturated:.4f}")
print(f"swelling: deep-tail ratio {sputter_yield/(sputter_yield-inside):.3f}")
print(f"swelling: 99% fluence {swollen99*PER_CM2:.3e} cm^-2")
print(f"mixing inputs: {displacement_energy:.0f} eV, {relocation:.1f} nm jump")
print(f"mixing length D/v: {mixing_length:.3f} nm")
print(f"mixing: saturated dose {mixed_saturated*PER_CM2:.3e} cm^-2")
print(f"preference {preference:.0f}: surface atomic fraction {preferred:.4f}")
print(f"energy spread: saturated dose {spread_saturated*PER_CM2:.3e} cm^-2")
print(f"yield 2.0: saturated dose {density*mean_excess(0)/2*PER_CM2:.3e} cm^-2")
print(f"beam power {power/1e4:.4f} W/cm2, temperature {temperature:.0f} K")
print(f"thermal diffusion length in {duration:.0f} s: {diffusion_length:.1e} nm")
print(f"rough active As limit: {active_limit:.1e} cm^-3")
print(f"surface/active limit: {plateau*inside*PER_CM3/active_limit:.0f}")
print(f"largest profile errors: {worst:.1e} simple, {worst_swollen:.1e} swollen")
print("done: every assertion held")
```

Printed output:

```
INPUTS (rough, As into Si)
ion energy: 5.0 keV
mean range, straggle: 8.0, 3.0 nm
sputter yield: 1.50 atoms/ion
atomic density: 5.00e+22 cm^-3
ion flux: 1.00e+14 cm^-2 s^-1
ion current density: 16.02 uA/cm2
recession speed: 0.0300 nm/s
fraction stopped inside: 0.99617
SIMPLE MODEL
fluence 1.0e+15 cm^-2: recession 0.30 nm
  peak 1.329e+21 cm^-3 at 7.85 nm
  surface concentration 4.346e+19 cm^-3
  retained 9.955e+14 cm^-2, fraction 0.9955
  retained with swelling 9.955e+14 cm^-2
fluence 1.0e+16 cm^-2: recession 3.00 nm
  peak 1.276e+22 cm^-3 at 6.50 nm
  surface concentration 1.465e+21 cm^-3
  retained 9.814e+15 cm^-2, fraction 0.9814
  retained with swelling 9.815e+15 cm^-2
fluence 3.0e+16 cm^-2: recession 9.00 nm
  peak 2.888e+22 cm^-3 at 3.50 nm
  surface concentration 2.089e+22 cm^-3
  retained 2.414e+16 cm^-2, fraction 0.8045
  retained with swelling 2.497e+16 cm^-2
fluence 1.0e+17 cm^-2: recession 30.00 nm
  peak 3.321e+22 cm^-3 at 0.00 nm
  surface concentration 3.321e+22 cm^-3
  retained 2.668e+16 cm^-2, fraction 0.2668
  retained with swelling 3.268e+16 cm^-2
saturated surface: 3.321e+22 cm^-3
saturated surface atomic fraction: 0.6641
saturated dose: 2.668e+16 cm^-2
99% saturation: recession 12.62 nm
99% saturation: fluence 4.208e+16 cm^-2
no sputtering, last fluence: dose 9.962e+16 cm^-2
no sputtering, last fluence: peak 1.330e+23 cm^-3
NEGLECTED EFFECTS, EACH TAKEN ALONE
swelling: saturated dose 3.269e+16 cm^-2
swelling: dose ratio to simple model 1.2255
swelling: deep-tail ratio 2.977
swelling: 99% fluence 7.145e+16 cm^-2
mixing inputs: 15 eV, 1.0 nm jump
mixing length D/v: 1.058 nm
mixing: saturated dose 3.019e+16 cm^-2
preference 2: surface atomic fraction 0.4971
energy spread: saturated dose 2.001e+16 cm^-2
yield 2.0: saturated dose 2.001e+16 cm^-2
beam power 0.0801 W/cm2, temperature 386 K
thermal diffusion length in 1000 s: 1.1e-17 nm
rough active As limit: 3.0e+20 cm^-3
surface/active limit: 111
largest profile errors: 7.3e-04 simple, 1.6e-03 swollen
done: every assertion held
```
